Two-fidelity Gaussian-process prediction of alloy gaps, tested on withheld hybrid cells

Suppose a regression with three coefficients is fitted to nine hybrid gaps of an alloy, and a 90% interval is drawn from the fit as though its parameters were known. In a simulation given below, where the statistical model is true by construction, such intervals contain the new value in 76.5% of cases. A design margin taken from such an interval is less safe than it looks. A second loss is in the data: many cheap semilocal gaps exist for the same alloy, and an interpolation of the hybrid values in composition alone ignores them. Both faults can be addressed together, provided one keeps track of which atomic arrangement each number belongs to.

**The two levels and the nested design**

A cell is a periodic supercell with Al fraction x and one definite arrangement of its cations. Let L be its semilocal gap and H its hybrid gap. The autoregressive model is

H = ρ L + a + b x + δ. (1)

Here L, as a function of the cell, is a Gaussian process: a smooth function of x plus a scatter e belonging to the arrangement. The remainder δ is a second such process, independent of L. The design is nested: each cell with a hybrid result also has a semilocal one.

Write L_D for all semilocal data, L_h for those on the hybrid cells, and H_h for the hybrid data. At fixed parameters, replace the variables (L_D, H_h) by (L_D, d), where

d = H_h − ρ L_h − a − b x_h = δ_h. (2)

For given L_D this is a shift of H_h, so its Jacobian is 1. Since δ is independent of L,

p(L_D, H_h) = p(L_D) p_δ(d). (3)

For a new cell, marked by a star, the same independence gives p(L*, δ* | data) = p(L* | L_D) p(δ* | d). With conditional means m_L, m_δ and variances v_L, v_δ, the hybrid prediction has

mean = ρ m_L + a + b x* + m_δ,  variance = ρ² v_L + v_δ. (4)

Two small regressions therefore replace one large joint one, without approximation. The step that can fail is (2). If the hybrid run used a different arrangement, with scatter e′, then d = δ_h + ρ(e′ − e). This contains e, is correlated with L_D, and (3) is lost.

A numerical case shows the size of the failure. Take 12 semilocal cells, 4 of them with hybrid values, and ρ = 1.2. Let the smooth parts of L and δ have standard deviations 300 and 50 meV, with correlation lengths 0.5 and 0.4 in x, and let their scatters be 20 and 5 meV. With shared arrangements, joint conditioning and the recursion agree to rounding error. With independent arrangements and the same parameters, their predicted means differ by 20 meV rms. The practical rule is to run both levels on the same atomic positions.

**Why the linear term is separate**

Disorder theory tells what ρ should mean. Consider one band edge in a tight-binding cell of N sites, with Hamiltonian tK + V. The matrix K has 12 on its diagonal and −1 between nearest neighbours, t is the hopping, and V is the site energy. For V = 0 the lowest state is uniform with energy zero; the other states k have energies tκ_k. To second order in V,

E = V̄ − Σ_{k≠0} |V_k|² / (t κ_k),  V_k = ⟨k|V|0⟩. (5)

The average V̄ is fixed by composition and linear in x. The sum depends on the arrangement. If species differ by a site energy D, then V_k ∝ D, and the whole sum scales as D²/t. It contains both the mean lowering (the bowing) and the scatter.

The linear trend scales as D, the disorder part as D²/t. One coefficient cannot in general serve both. With b x in (1), the trend is absorbed by b and ρ is left to describe the disorder. If all band edges shared one ratio of D²/t between the levels, ρ would equal it and δ would vanish at this order.

Equation (5) also suggests how scatter varies with x. Let η_i be 1 on Al sites and 0 on Ga sites. The sum is a quadratic form in η_i − x. Its single-site terms reduce to

(η_i − x)² = (1 − 2x)(η_i − x) + x(1 − x), (6)

because η_i² = η_i. For site-equivalent cells their sum is fixed by composition. The pair terms (η_i − x)(η_j − x) have variance [x(1 − x)]² if sites are occupied independently, and different pairs are uncorrelated. The scatter variance is then proportional to

w(x) = [4x(1 − x)]², (7)

normalized to 1 at x = 1/2. At fixed composition in a small cell the occupations are not independent, so (7) is an approximation.

**Regression with unknown coefficients and scale**

Collect the n hybrid values in y, and let F have rows (L, 1, x), with θ = (ρ, a, b) and p = 3. Conditional on the semilocal data,

y = Fθ + z,  z ~ N(0, s²C),
C = (1 − q) M + q diag(w),
M_ij = (1 + r + r²/3) exp(−r),  r = √5 |x_i − x_j| / ℓ. (8)

The length ℓ sets how fast δ varies and q is the share of scatter. A diagonal addition of 10⁻⁸ keeps C numerically safe. First hold ℓ and q fixed, and take flat priors on θ and log s. Define

A = FᵀC⁻¹F,  θ̂ = A⁻¹FᵀC⁻¹y,  R = (y − Fθ̂)ᵀC⁻¹(y − Fθ̂). (9)

Write y − Fθ = (y − Fθ̂) − F(θ − θ̂). The cross term vanishes because FᵀC⁻¹(y − Fθ̂) = 0, so

(y − Fθ)ᵀC⁻¹(y − Fθ) = R + (θ − θ̂)ᵀA(θ − θ̂). (10)

Given s, θ is thus normal with mean θ̂ and covariance s²A⁻¹. Integrating the likelihood over θ gives a factor s^p |A|^(−1/2), which leaves s^(−ν) exp(−R/2s²) with ν = n − p. Put v = R/(2s²), so that |ds/s| = dv/(2v):

∫ s^(−ν) exp(−R/2s²) ds/s = ½ (R/2)^(−ν/2) ∫ v^(ν/2−1) e^(−v) dv = ½ Γ(ν/2) (R/2)^(−ν/2). (11)

The evidence for a correlation shape is therefore

p(y | ℓ, q) ∝ |C|^(−1/2) |A|^(−1/2) R^(−ν/2). (12)

For a new cell let f* = (L*, 1, x*), let k hold its correlations with the data, and let c* be its own entry of C. Given θ and s, normal conditioning gives mean f*ᵀθ + kᵀC⁻¹(y − Fθ) and variance s²(c* − kᵀC⁻¹k). Collecting the terms in θ, the mean is kᵀC⁻¹y + uᵀθ, where

u = f* − FᵀC⁻¹k. (13)

Averaging over θ adds s²uᵀA⁻¹u to the variance. Hence

m* = f*ᵀθ̂ + kᵀC⁻¹(y − Fθ̂),
g = c* − kᵀC⁻¹k + uᵀA⁻¹u,
(H* − m*) / (ŝ√g) ~ t_ν,  ŝ² = R/ν. (14)

The t law follows because (11) makes R/s² a chi-square variable with ν degrees of freedom, independent of the normal variable (H* − m*)/(s√g).

The same law holds for repeated data at fixed true θ and s. Substituting the model into the prediction error gives

H* − m* = (z* − kᵀC⁻¹z) − uᵀ(θ̂ − θ),  θ̂ − θ = A⁻¹FᵀC⁻¹z. (15)

The bracket is uncorrelated with z, since its covariance with z is s²(kᵀ − kᵀC⁻¹C) = 0. The variances add to s²g. The residual z − F(θ̂ − θ) is uncorrelated with θ̂, because CC⁻¹FA⁻¹ − FA⁻¹ = 0, and also with the bracket. After multiplication by a square root of C⁻¹, it is the projection of n independent normals onto n − p dimensions, so R/s² is chi-square. When the correlation shape is known and the model true, coverage therefore equals its nominal value.

The opening number comes from this setting: the nine-cell design below, ℓ = 0.5, q = 0.3, a new cell at x = 0.4375, and 20,000 simulated data sets. The t interval covers 89.7%, which is within two standard errors, of 0.2 points each, of 90%. The plug-in interval covers 76.5%. It uses R/n for the variance, drops uᵀA⁻¹u, and takes the normal quantile 1.645. The first and third choices alone would give a half-width of 1.645 √(6/9) = 1.34 in units of ŝ√g, against 1.94 for t with 6 degrees of freedom. Such a t variable lies within ±1.34 in 77% of cases, so these two choices account for most of the loss here.

**When the new semilocal gap is not known**

There are two prediction tasks. For a known cell, one runs the cheap calculation and inserts L*. If only the composition is given, L* must be predicted first, with mean m_L and variance v_L. Put L* = m_L + Δ. Then m* changes by ρ̂Δ, and u changes by Δ in its first component, so

uᵀA⁻¹u = u₀ᵀA⁻¹u₀ + 2Δ(A⁻¹u₀)₁ + Δ²(A⁻¹)₁₁. (16)

The middle term averages to zero. A t variable has variance ν/(ν − 2), so at fixed shape

Var H* = [ν/(ν − 2)] ŝ² g₀ + (ρ̂² + Var ρ) v_L,
Var ρ = [ν/(ν − 2)] ŝ² (A⁻¹)₁₁. (17)

Subscript 0 means evaluation at m_L. The variance v_L includes the arrangement scatter of the new cell. More semilocal data sharpen the composition curve but cannot remove that scatter; calculating the new cell's own L does.

**The algorithm**

1. Calculate semilocal gaps on many cells, and hybrid gaps on a spread subset of the same cells.
2. For each ℓ in {0.15, 0.25, 0.4, 0.7, 1.2} and q in {0.001, 0.01, 0.05, 0.2, 0.5, 0.8, 0.95}, solve (9) and (14) for the hybrid data. Weight the 35 results by (12), with equal prior weights.
3. For a known cell, insert its L*. The prediction is the weighted mixture of t distributions.
4. For composition only, apply the same regression to the semilocal data with trend functions 1, x and x(1 − x). Represent L* by 21 normal nodes with the resulting mean and variance, and average the hybrid mixture over them. The normal form is an approximation; with 64 data and 3 coefficients there are 61 degrees of freedom.
5. Evaluate the predictive distribution function at each withheld hybrid gap. The central 90% interval covers the gap if the value lies between 0.05 and 0.95.

Averaging over ℓ and q removes the coverage guarantee of the fixed-shape case, and a real remainder δ need not resemble a draw from the assumed process. Step 5 is then a measurement, not a formality.

**An alloy in the AlGaN regime**

The data come from two tight-binding Hamiltonians that stand in for a semilocal and a hybrid code. They are not density-functional results, and they are not drawn from the Gaussian process. Each cell has 32 cations on a periodic fcc lattice. The conduction edge is the lowest state of t_c K plus a site energy D_c on Al. The valence edge lives on the anions: it is minus the lowest state of t_v K plus D_v times the number of Al neighbours, of which there are at most four. The gap is a constant plus the two lowest eigenvalues.

The round parameters, in eV, are as follows.

Semilocal: constant 1.7, D_c = 1.6, D_v = 0.20, t_c = 0.90, t_v = 0.12.
Hybrid: constant 3.2, D_c = 1.7, D_v = 0.22, t_c = 0.80, t_v = 0.13.

The pure hybrid gaps are 3.20 eV and 3.2 + 1.7 + 4 × 0.22 = 5.78 eV; the semilocal ones are 1.70 and 4.10 eV. The linear trends have ratio 2.58/2.40 = 1.075. For the disorder part, D²/t has ratio

conduction: (1.7²/0.80)/(1.6²/0.90) = 1.27,
valence: (0.22²/0.13)/(0.20²/0.12) = 1.12. (18)

The combined second-order lowering at x = 1/2 has ratio 1.22, between these two. Diagonalization gives lowerings of 90 and 109 meV, and second-order theory gives 90 and 110 meV. The fitted ρ averages 1.20 over the campaigns described next. It follows the disorder ratio, not the trend ratio, as argued from (5).

One campaign has 64 semilocal cells, 9 nested hybrid cells at x = 0, 1/8, …, 1, and 24 withheld cells at the other multiples of 1/32. Forty campaigns with freshly drawn arrangements give 960 comparisons. The errors quoted on coverage are standard errors over campaigns, since points in one campaign share a fit.

Known cell: 90% intervals cover 96.7 ± 1.3%; rms error 0.36 meV.
Composition only: 90.8 ± 1.1%; 9.4 meV.
Hybrid data alone, with trend 1, x, x(1 − x): 89.3 ± 2.1%; 10.6 meV.

The known-cell intervals are too wide, as their coverage shows. The mean predicted standard deviation is 0.53 meV, about 1.5 times the rms error. When the model is true this ratio is about 1.1: the t law with 6 degrees of freedom gives √(6/4) ≈ 1.22, but the mean of ŝ is 0.96 s, and the mean of √g over the compositions lies below its rms value. The source of the rest was not tested. Without b x, the known-cell error rises to 0.83 meV while coverage stays high, at 94.7%. In this example the linear term buys accuracy, not validity.

The gain for composition only is modest, 10 to 12% in rms error depending on the arrangements drawn, and (17) explains why. The hybrid scatter at x = 1/2 is 11.8 meV, estimated from 120 cells and uncertain by about 1 meV; several hundred cells give 13 meV. With shape (7), whose mean over the withheld compositions is 0.53, it amounts to roughly 11.8 √0.53 ≈ 9 meV rms, so scatter accounts for most or all of the observed 9.4. The shape itself is imperfect: at x = 1/8 it predicts 0.44 × 13 = 5.7 meV, and the cells show 3.9. Part of the shortfall comes from the fixed composition: the second-order sum (5), evaluated on such cells, gives 5.0 meV. Terms beyond second order, absent from (7), lower the scatter on the Ga-rich side and raise it on the Al-rich side, to about 6.9 meV at x = 7/8. The central 50% intervals cover 58%, while the 90% intervals are nearly right; the cause of this difference was not tested.

One withheld cell shows the mechanism. At x = 0.8125 in the first campaign, L = 3.5735 eV and H = 5.2025 eV. The straight lines between the pure compounds give 3.6500 and 5.2963 eV, so the lowerings are 76 and 94 meV. Averaged over many random cells of this composition, the lowerings are 61 and 75 meV. (Scaling the means at x = 1/2 by 4x(1 − x) = 0.61 would give only 55 and 66 meV, because the mean lowering is not exactly proportional to x(1 − x).) This arrangement is thus low by about 16 meV in L and 19 meV in H, a ratio of about 1.2. The composition-only interval, 5.209 to 5.234 eV, misses it. The known-cell interval, 5.2012 to 5.2034 eV, contains it, because L has already reported the unusual arrangement.

Suppose a hybrid run costs 50 semilocal runs. A campaign costs 64 + 9 × 50 = 514 units, and semilocal runs on the 24 withheld cells raise this to 538. Hybrid runs at all 33 compositions cost 1650. Known-cell prediction uses the nine nested semilocal gaps and the new one; the other 55 serve the composition-only task.

**Where the intervals fail**

The sub-meV errors depend on how close the two disorder ratios in (18) are to each other. Raising D_v of the hybrid model to 0.30 eV takes the known-cell error of a plain least-squares fit of (1) from 0.6 to about 3 meV. Equal ratios do not remove the error: with D_v = 0.235 eV, which makes both ratios 1.27, about 0.5 meV remains from terms beyond second order. For two real codes such closeness is not established here. Sub-meV errors also require deterministic, converged gaps. Independent numerical noise of 10 meV rms was added to the training and withheld hybrid gaps, with the method unchanged. Known-cell coverage fell to 82.1 ± 2.1%, and the rms error rose to 11.7 meV. The withheld noise accounts for 10 meV of this, leaving √(11.7² − 10²) ≈ 6 meV in the prediction itself. The assumed correlation does not fit such data: w vanishes at the pure compounds, where the noise does not. A constant diagonal term in C would represent such noise; its effect on coverage was not measured.

The intervals also refer to 32-cation cells. In 108-cation cells at x = 1/2 the mean hybrid gap is lower by 21 ± 2 meV, and the scatter, 13 meV from 40 cells, shows no clear fall. Larger cells admit longer waves with smaller κ_k in (5), and the second-order sum gives the same shift, 20 meV. The gap has not converged at this size: the second-order sum gives shifts of about 31 meV for 256 cations and 37 meV for 500. A small interval for one cell size is no statement about the bulk alloy.

For real AlGaN barriers, the model's hybrid end gaps lie below the rough measured values of 3.4 and 6 eV. Real barriers are wurtzite, with relaxed atoms; the model has zincblende connectivity and ideal positions, and the effect of this was not sized. The model also has one nondegenerate edge per band. In the real alloy the bowing has volume, charge-transfer and relaxation parts that do not scale as D²/t, and band crossings occur (Γ to X in zincblende at high Al, a change of valence-band order in wurtzite). There the reading of ρ as a disorder ratio, a single ρ for all x and a smooth δ are not assured. Devices also break the assumption of a cold, unstrained crystal. With rough GaN parameters, heating from 0 to 450 K changes the gap by −0.9 × 10⁻³ × 450²/(450 + 800) eV ≈ −0.15 eV. For x = 0.25 grown on GaN, a mismatch of 2.4% between the pure compounds, an out-of-plane contraction half the in-plane strain and a gap deformation potential of −8 eV give −8 × 0.25 × 0.024 × 1.5 eV ≈ −0.07 eV. The choice of hybrid matters more. If the two levels differ by 25% exact exchange and the gap is linear in that fraction, going from 25 to 30% raises it by about 0.3 eV at x = 0.25. The intervals measure how well one hybrid calculation is predicted, and these larger shifts must be budgeted separately. They also concern the gap alone; a band offset needs the alignment of the band edges as well. The remaining figures are in the numerical output.

Computed results

```
Model: gap0, cation step, anion shift, t_c, t_v (eV)
  semilocal: 1.7 1.6 0.2 0.9 0.12  hybrid: 3.2 1.7 0.22 0.8 0.13
semilocal electron, hole mass (m_e): 0.21, 1.57
hybrid electron, hole mass (m_e): 0.24, 1.45
End gaps x=0, x=1 semilocal (eV): 1.70, 4.10
End gaps x=0, x=1 hybrid (eV): 3.20, 5.78
Lowering at x=0.5, semilocal, hybrid (meV): 89.7, 109.1
  same, second order (meV): 89.9, 109.6
Cell scatter x=0.5, semilocal, hybrid (meV): 10.09, 11.77
Hybrid cell scatter at x=0.125 (meV): 3.86
Ratio of second-order lowerings: 1.220
Slope of hybrid on semilocal scatter, x=0.5: 1.166
Ratio of end-to-end linear trends: 1.075
Fitted rho, mean and sd over campaigns: 1.203, 0.009
Recursion-joint rms mean gap, shared scatter (meV): 1.8e-12
  same, independent scatter (meV): 19.65
Known-shape 90% coverage: t 89.7 %, plug-in normal 76.5 %
Campaigns 40; semilocal 64, hybrid 9, withheld 24
Method: cover90 +- s.e. (%), cover50 (%), rms error, mean sd (meV)
  known cell: 96.7 +- 1.3, 56.9, 0.36, 0.53
  composition only: 90.8 +- 1.1, 58.4, 9.36, 9.05
  hybrid only: 89.3 +- 2.1, 49.9, 10.64, 11.34
  known, no b*x term: 94.7 +- 1.2, 59.2, 0.83, 1.22
  known, 10 meV noise: 82.1 +- 2.1, 45.0, 11.68, 13.08
First campaign: x, L, H, 90% known cell, 90% composition only (eV)
  0.0625 1.8323 3.3400 [3.3393, 3.3403] [3.3330, 3.3430]
  0.1875 2.1023 3.6261 [3.6248, 3.6268] [3.6096, 3.6346]
  0.3125 2.3827 3.9246 [3.9232, 3.9260] [3.9005, 3.9356]
  0.4375 2.6523 4.2107 [4.2082, 4.2115] [4.2049, 4.2450]
  0.5625 2.9602 4.5416 [4.5400, 4.5430] [4.5223, 4.5623]
  0.6875 3.2656 4.8703 [4.8689, 4.8716] [4.8561, 4.8911]
  0.8125 3.5735 5.2025 [5.2012, 5.2034] [5.2087, 5.2338]
  0.9375 3.9278 5.5910 [5.5908, 5.5919] [5.5833, 5.5933]
Assumed hybrid cost (semilocal runs): 50
Two-fidelity campaign cost (semilocal runs): 514
Hybrid at all 33 compositions (semilocal runs): 1650
108- minus 32-cation hybrid gap, x=0.5 (meV): -20.8 +- 2.4
Scatter in 108-cation cells, x=0.5 (meV): 13.10
Rough thermal inputs: 450 K, 0.9 meV/K, 800 K
Rough thermal gap shift (meV): -146
Rough strain inputs: mismatch 2.4 %, -8 eV, ratio 0.5
Rough strain gap shift, x=0.25 on GaN (meV): -72
Exact exchange 25 to 30 %, linear rule, x=0.25 (meV): 306
```
